# Effective thermionic area of a pinched-off patch in a Schottky contact: verification in Python

```python
"""
Result under test: a small pinched-off circular low-barrier patch emits like a
uniform contact of barrier V_s and area A = 4 pi kT z_s / (3 F).
z_s: distance of the saddle from the metal; F: background force at the saddle.
For a disc of finite radius R: A = 4 pi kT (z_s^2 + R^2) / (3 F z_s).
Delta: barrier deficit in the disc; W: depletion width; V: electron energy.
Internal units: eV and nm. Masses are in units of the free-electron mass.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

# ---------- inputs (rough values for a silicide on n-type silicon) ----------
temperature = 300.0
barrier = 0.65
delta = 0.40
radius = 5.0
donors_cm3 = 1e17
eps_r = 11.7
m_long, m_trans = 0.92, 0.19
mobility_cm2 = 800.0

kT = sc.k * temperature / sc.e
hbar2_m0 = sc.hbar**2 / sc.m_e / sc.e * 1e18
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9 / eps_r
m_dos = (m_long * m_trans**2) ** (1 / 3)
Nc_cm3 = 12 * (2 * np.pi * m_dos * sc.m_e * sc.k * temperature
               / sc.h**2) ** 1.5 * 1e-6
fermi_gap = kT * np.log(Nc_cm3 / donors_cm3)
bending = barrier - fermi_gap
charge_curv = sc.e * donors_cm3 * 1e6 / (eps_r * sc.epsilon_0) * 1e-18
width = np.sqrt(2 * bending / charge_curv)
force0 = 2 * bending / width


def force(z):
    return force0 * (1 - z / width)


# ---------- disc potential from the boundary value on the metal plane ----------
gx, gw = np.polynomial.legendre.leggauss(32)
angles = 2 * np.pi * np.arange(64) / 64


def patch_energy(rho, z, deficit, R):
    rho, z = np.broadcast_arrays(np.atleast_1d(rho).astype(float),
                                 np.atleast_1d(z).astype(float))
    r = 0.5 * R * (gx + 1)
    weight = 0.5 * R * gw * r
    rr = rho[:, None, None]
    dist2 = (rr**2 + r[None, :, None]**2 + z[:, None, None]**2
             - 2 * rr * r[None, :, None] * np.cos(angles)[None, None, :])
    ring = np.mean(dist2 ** -1.5, axis=2)
    return -deficit * z * (ring @ weight)


def energy(rho, z, deficit, R):
    return (barrier - force0 * z + force0 * z**2 / (2 * width)
            + patch_energy(rho, z, deficit, R))


def numerical_saddle(deficit, R):
    best = minimize_scalar(lambda z: -energy(0.0, z, deficit, R)[0],
                           bounds=(3.0, 30.0), method="bounded",
                           options={"xatol": 1e-9})
    z = best.x
    h = 0.02
    top = energy(0.0, z, deficit, R)[0]
    a = (energy(h, z, deficit, R)[0] - top) / h**2
    return z, top, a


# closed-form saddle of the finite disc
z_s = brentq(lambda z: force(z) - delta * radius**2
             / (z**2 + radius**2) ** 1.5, 3.0, 30.0)
F_s = force(z_s)
V_s = (barrier - force0 * z_s + force0 * z_s**2 / (2 * width)
       - delta * (1 - z_s / np.hypot(z_s, radius)))
depth_energy = barrier - V_s
area_disc = 4 * np.pi * kT * (z_s**2 + radius**2) / (3 * F_s * z_s)
area_simple_same = 4 * np.pi * kT * z_s / (3 * F_s)

z_num, V_num, a_num = numerical_saddle(delta, radius)
assert abs(z_num / z_s - 1) < 1e-5
assert abs(V_num - V_s) < 1e-8
assert abs(np.pi * kT / a_num / area_disc - 1) < 1e-3

# small disc with the same dipole strength: the simple formula must emerge
small_R = 0.5
small_delta = delta * (radius / small_R) ** 2
z_dip_num, V_dip_num, a_dip_num = numerical_saddle(small_delta, small_R)
z_dip = brentq(lambda z: force(z) * z**3 - delta * radius**2, 3.0, 30.0)
F_dip = force(z_dip)
area_dip = 4 * np.pi * kT * z_dip / (3 * F_dip)
assert abs(z_dip_num / z_dip - 1) < 0.01
assert abs(np.pi * kT / a_dip_num / area_dip - 1) < 0.01
depth_dip = (force0 * z_dip - force0 * z_dip**2 / (2 * width)
             + delta * radius**2 / (2 * z_dip**2))
assert abs(barrier - V_dip_num - depth_dip) < 2e-3

# pinch-off on the axis: under a uniform force only a disc narrower than
# delta/force0 has an inner maximum; in the depletion layer the limit is slightly
# larger, and a wider disc can keep a maximum near its rim
pinch_radius = delta / force0
axis = np.linspace(5.0, 60.0, 56)
narrow = np.diff(energy(0.0, axis, delta, 0.78 * pinch_radius))
wide = np.diff(energy(0.0, axis, delta, 1.25 * pinch_radius))
assert narrow[0] > 0 and narrow[-1] < 0
assert np.all(wide < 0)

# ---------- surface flux near the saddle of a point dipole ----------
# scaled units: z_s = 1 and F = 1, so t = kT/(F z_s); surface z = 1 + kappa rho^2
lx, lw = np.polynomial.legendre.leggauss(300)


def relative_count(t, kappa, mass_ratio):
    rho = 0.3 * (lx + 1)
    z = 1 + kappa * rho**2
    V = -z - 0.5 * z / (z**2 + rho**2) ** 1.5
    tilt = np.sqrt(1 + mass_ratio * (2 * kappa * rho) ** 2)
    flux = np.sum(0.3 * lw * 2 * np.pi * rho * tilt * np.exp(-(V + 1.5) / t))
    return flux / (4 * np.pi * t / 3)


def first_order(kappa, mass_ratio, t=0.002):
    g = [(relative_count(s, kappa, mass_ratio) - 1) / s for s in (t, t / 2)]
    return 2 * g[1] - g[0]


def best_coefficient(mass_ratio):
    return 10 / 3 - 32 / (3 * (2 + mass_ratio))


plane_coef = first_order(0.0, 1.0)
curved_coef = first_order(-2 / 3, 1.0)
assert abs(plane_coef - 10 / 3) < 0.03
assert abs(curved_coef + 2 / 9) < 0.03
ratio_heavy = m_long / m_trans
ratio_light = 0.5 * (1 + m_trans / m_long)
for ratio in (1.0, ratio_light, ratio_heavy):
    found = minimize_scalar(lambda k: relative_count(0.002, k, ratio),
                            bounds=(-1.2, 0.2), method="bounded",
                            options={"xatol": 1e-7}).x
    assert abs(found + 2 / (2 + ratio)) < 0.03
    assert abs(first_order(-2 / (2 + ratio), ratio)
               - best_coefficient(ratio)) < 0.03


# ---------- flux bound for the real disc at the temperature of use ----------
def surface_area_count(kappa, mass_ratio):
    end = np.sqrt(z_s / -kappa)
    x, w = np.polynomial.legendre.leggauss(80)
    rho = 0.5 * end * (x + 1)
    z = z_s + kappa * rho**2
    V = energy(rho, z, delta, radius)
    tilt = np.sqrt(1 + mass_ratio * (2 * kappa * rho) ** 2)
    return np.sum(0.5 * end * w * 2 * np.pi * rho * tilt
                  * np.exp(-(V - V_s) / kT))


def least_area(mass_ratio):
    res = minimize_scalar(lambda k: surface_area_count(k / z_s, mass_ratio),
                          bounds=(-1.0, -0.05), method="bounded")
    return res.fun, res.x


area_iso, kappa_iso = least_area(1.0)
assert abs(area_iso / area_disc - 1) < 0.3
weight_heavy = 2 * m_trans
weight_light = 4 * np.sqrt(m_long * m_trans)
area_heavy = least_area(ratio_heavy)[0]
area_light = least_area(ratio_light)[0]
area_si = ((weight_heavy * area_heavy + weight_light * area_light)
           / (weight_heavy + weight_light))


# ---------- quantum factors of the parabolic saddle ----------
def tunnel_factor(x):
    return (x / 2) / np.sin(x / 2)


def lateral_factor(x):
    return (x / 2) / np.sinh(x / 2)


def tunnel_integral(x):
    f = lambda y: np.exp(-y) * expit(2 * np.pi * y / x)
    return (quad(f, -20, 0, epsabs=1e-11, limit=200)[0]
            + quad(f, 0, 50, epsabs=1e-11, limit=200)[0])


def lateral_sum(x):
    n = np.arange(1, 2000)
    return x**2 * np.sum(n * np.exp(-n * x))


assert abs(tunnel_integral(1.5) - tunnel_factor(1.5)) < 1e-7
assert abs(lateral_sum(1.1) - lateral_factor(1.1) ** 2) < 1e-9
x_test = 0.3
net = tunnel_integral(np.sqrt(2) * x_test) * lateral_sum(x_test) - 1
assert abs(net) < 0.05 * (2 * x_test**2 / 24)

a_s = 3 * F_s * z_s / (4 * (z_s**2 + radius**2))
b_s = 2 * a_s - force0 / (2 * width)
h_ax = 0.05
b_num = -(energy(0.0, z_s + h_ax, delta, radius)[0]
          + energy(0.0, z_s - h_ax, delta, radius)[0] - 2 * V_s) / (2 * h_ax**2)
assert abs(b_num / b_s - 1) < 1e-3


def quantum(m_normal, m1, m2):
    x = lambda curv, m: np.sqrt(2 * curv * hbar2_m0 / m) / kT
    tun = tunnel_factor(x(b_s, m_normal))
    lat = lateral_factor(x(a_s, m1)) * lateral_factor(x(a_s, m2))
    return tun, lat


tun_h, lat_h = quantum(m_long, m_trans, m_trans)
tun_l, lat_l = quantum(m_trans, m_long, m_trans)
quantum_si = ((weight_heavy * tun_h * lat_h + weight_light * tun_l * lat_l)
              / (weight_heavy + weight_light))

# ---------- sizes of other neglected effects ----------
image_saddle = coulomb / (4 * z_s)
image_background = np.sqrt(force0 * coulomb)
n_img = np.arange(1, 2001)
edge_shift = 0.5 * delta * radius**2 * np.sum(
    1 / (2 * n_img * width - z_s)**2 - 1 / (2 * n_img * width + z_s)**2)
donor_spacing = (donors_cm3 * 1e-21) ** (-1 / 3)
donor_shift = coulomb * (1 / z_s - 1 / (3 * z_s))
m_cond = 3 / (1 / m_long + 2 / m_trans)
tau = mobility_cm2 * 1e-4 * m_cond * sc.m_e / sc.e
free_path = np.sqrt(8 * sc.k * temperature
                    / (np.pi * m_cond * sc.m_e)) * tau * 1e9
top_length = np.sqrt(kT / b_s)
boost = np.exp(depth_energy / kT)


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("temperature", temperature, "K")
show("thermal energy kT", kT * 1e3, "meV")
show("background barrier", barrier, "eV")
show("barrier deficit of patch", delta, "eV")
show("patch radius", radius, "nm")
show("donor density", donors_cm3, "cm^-3")
show("relative permittivity", eps_r)
show("longitudinal mass", m_long, "m0")
show("transverse mass", m_trans, "m0")
show("conduction-band density of states", Nc_cm3, "cm^-3")
show("band edge above Fermi level in bulk", fermi_gap, "eV")
show("band bending", bending, "eV")
show("depletion width", width, "nm")
show("force at the metal", force0 * 1e3, "meV/nm")
show("field at the metal", force0 * 10, "MV/cm")
show("largest pinched-off radius, uniform force", pinch_radius, "nm")
show("DIPOLE saddle distance", z_dip, "nm")
show("DIPOLE force at saddle", F_dip * 1e3, "meV/nm")
show("DIPOLE saddle energy below background", depth_dip, "eV")
show("DIPOLE effective area", area_dip, "nm^2")
show("DISC saddle distance", z_s, "nm")
show("DISC force at saddle", F_s * 1e3, "meV/nm")
show("DISC saddle barrier V_s", V_s, "eV")
show("DISC saddle energy below background", depth_energy, "eV")
show("DISC lateral coefficient a", a_s * 1e3, "meV/nm^2")
show("DISC effective area", area_disc, "nm^2")
show("simple formula at the disc's own saddle", area_simple_same, "nm^2")
show("geometric patch area", np.pi * radius**2, "nm^2")
show("(R/z_s)^2 of disc", (radius / z_s)**2)
show("kT/Delta", kT / delta)
show("kT/(F z_s) of disc", kT / (F_s * z_s))
show("exp(D/kT)", boost)
show("background area of equal current, no image force", area_disc * boost * 1e-6, "um^2")
show("first-order coefficient, flat plane", plane_coef)
show("first-order coefficient, best paraboloid with apex at saddle", curved_coef)
show("flux-bound area, isotropic mass", area_iso, "nm^2")
show("best kappa*z_s for disc, apex at saddle, isotropic mass", kappa_iso)
show("flux-bound area, heavy mass along normal", area_heavy, "nm^2")
show("flux-bound area, light mass along normal", area_light, "nm^2")
show("flux-bound area, silicon (001) valley mean", area_si, "nm^2")
show("tunnelling factor, light mass along normal", tun_l)
show("lateral quantum factor, same valleys", lat_l)
show("tunnelling factor, heavy mass along normal", tun_h)
show("lateral quantum factor, same valleys", lat_h)
show("net quantum factor, valley mean", quantum_si)
show("image-force lowering at saddle", image_saddle * 1e3, "meV")
show("image-force lowering of background", image_background * 1e3, "meV")
show("saddle shift from neutral edge", edge_shift * 1e3, "meV")
show("force factor from carrier tail", np.sqrt(1 - kT / bending))
show("mean donor spacing", donor_spacing, "nm")
show("one donor at 2 z_s lowers energy at z_s by", donor_shift * 1e3, "meV")
show("mobility assumed", mobility_cm2, "cm2/Vs")
show("mean free path", free_path, "nm")
show("harmonic estimate of length for a fall of kT past saddle", top_length, "nm")
show("donor density / density of states", donors_cm3 / Nc_cm3)
print("OK")
```

Printed output:

```
temperature: 300 K
thermal energy kT: 25.85 meV
background barrier: 0.65 eV
barrier deficit of patch: 0.4 eV
patch radius: 5 nm
donor density: 1e+17 cm^-3
relative permittivity: 11.7
longitudinal mass: 0.92 m0
transverse mass: 0.19 m0
conduction-band density of states: 2.744e+19 cm^-3
band edge above Fermi level in bulk: 0.1451 eV
band bending: 0.5049 eV
depletion width: 80.8 nm
force at the metal: 12.5 meV/nm
field at the metal: 0.125 MV/cm
largest pinched-off radius, uniform force: 32.01 nm
DIPOLE saddle distance: 9.688 nm
DIPOLE force at saddle: 11 meV/nm
DIPOLE saddle energy below background: 0.1671 eV
DIPOLE effective area: 95.39 nm^2
DISC saddle distance: 8.221 nm
DISC force at saddle: 11.22 meV/nm
DISC saddle barrier V_s: 0.4942 eV
DISC saddle energy below background: 0.1558 eV
DISC lateral coefficient a: 0.7475 meV/nm^2
DISC effective area: 108.6 nm^2
simple formula at the disc's own saddle: 79.31 nm^2
geometric patch area: 78.54 nm^2
(R/z_s)^2 of disc: 0.3699
kT/Delta: 0.06463
kT/(F z_s) of disc: 0.2801
exp(D/kT): 413.5
background area of equal current, no image force: 0.04493 um^2
first-order coefficient, flat plane: 3.333
first-order coefficient, best paraboloid with apex at saddle: -0.2223
flux-bound area, isotropic mass: 92.55 nm^2
best kappa*z_s for disc, apex at saddle, isotropic mass: -0.7884
flux-bound area, heavy mass along normal: 132.6 nm^2
flux-bound area, light mass along normal: 85.02 nm^2
flux-bound area, silicon (001) valley mean: 93.83 nm^2
tunnelling factor, light mass along normal: 1.075
lateral quantum factor, same valleys: 0.9562
tunnelling factor, heavy mass along normal: 1.015
lateral quantum factor, same valleys: 0.9285
net quantum factor, valley mean: 1.012
image-force lowering at saddle: 3.743 meV
image-force lowering of background: 39.22 meV
saddle shift from neutral edge: 0.04704 meV
force factor from carrier tail: 0.9741
mean donor spacing: 21.54 nm
one donor at 2 z_s lowers energy at z_s by: 9.98 meV
mobility assumed: 800 cm2/Vs
mean free path: 24.88 nm
harmonic estimate of length for a fall of kT past saddle: 4.27 nm
donor density / density of states: 0.003644
OK
```
